# Partial Hessians, Infinite Masses and the Mobile Block Hessian: a numerical check

```python
"""
Result under test.
(a) Partial Hessian analysis (eigenvalues mu of H_AA with masses M_A) is the
    limit of infinite masses on the frozen atoms B, and mu interlaces the
    eigenvalues of the full problem.
(b) For rigid blocks the Hessian is B^T H B + C, where C holds the forces g
    left inside the blocks: in the rotation part of each block
    C = sym(G) - tr(G) 1,  G_ab = sum_i g_ia d_ib,  d_i = x_i - centre.
    It keeps all six rigid-body zeros at a partially optimized structure.
Symbols: X positions (bohr), g gradient, H Cartesian Hessian, m masses (m_e).
Eigenvalues are squared angular frequencies; a negative printed frequency
stands for an imaginary one. Molecule: methanol, RHF/STO-3G.
"""
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants, atomic_mass, electron_mass
from pyscf import gto, scf, grad, hessian

CM = physical_constants["hartree-inverse meter relationship"][0] / 100.0


def wavenumber(eigenvalues):
    return np.sign(eigenvalues) * np.sqrt(np.abs(eigenvalues)) * CM


def rigid_columns(X, centre):
    """Displacements of all atoms for 3 translations and 3 rotations."""
    eye = np.eye(3)
    return np.vstack([np.hstack([eye, np.cross(eye, x - centre).T]) for x in X])


def block_hessian(X, g, H, m, bodies, offset=0.0):
    """Return B, B^T H B, C and B^T M B; one-atom bodies are free atoms."""
    columns, curvature = [], []
    for body in bodies:
        rows = np.concatenate([3 * i + np.arange(3) for i in body])
        if len(body) == 1:
            local, c = np.eye(3), np.zeros((3, 3))
        else:
            centre = X[body].mean(axis=0) + offset
            local = rigid_columns(X[body], centre)
            G = g[body].T @ (X[body] - centre)
            c = np.zeros((6, 6))
            c[3:, 3:] = (G + G.T) / 2 - np.trace(G) * np.eye(3)
        part = np.zeros((X.size, local.shape[1]))
        part[rows] = local
        columns.append(part)
        curvature.append(c)
    B = np.hstack(columns)
    M = np.diag(np.repeat(m, 3))
    return B, B.T @ H @ B, block_diag(*curvature), B.T @ M @ B


def move(X, q, bodies, euler=False):
    """Finite rigid motion of the bodies (rotation vector or Euler angles)."""
    Y, k = X.copy(), 0
    for body in bodies:
        if len(body) == 1:
            Y[body] += q[k:k + 3]
            k += 3
        else:
            angles = q[k + 3:k + 6]
            R = (Rotation.from_euler("xyz", angles) if euler
                 else Rotation.from_rotvec(angles))
            centre = X[body].mean(axis=0)
            Y[body] = R.apply(X[body] - centre) + centre + q[k:k + 3]
            k += 6
    return Y


def numeric_hessian(f, n, h=5e-4):
    result, e = np.zeros((n, n)), h * np.eye(n)
    for i in range(n):
        for j in range(i + 1):
            value = (f(e[i] + e[j]) - f(e[i] - e[j])
                     - f(e[j] - e[i]) + f(-e[i] - e[j])) / (4 * h * h)
            result[i, j] = result[j, i] = value
    return result


# ---------- spring model: two strained blocks and one free atom ----------
X = np.array([[0, 0, 0], [2, 0, 0], [0.5, 1.8, 0.3], [0.3, 0.2, 3.0],
              [2.1, 0.6, 3.4], [0.8, 2.2, 2.7], [3.5, 2.5, 1.5]], float)
pairs = [(i, j) for i in range(7) for j in range(i)]
rng = np.random.default_rng(3)
rest = [np.linalg.norm(X[i] - X[j]) * (1 + rng.uniform(-0.08, 0.08))
        for i, j in pairs]


def spring_energy(X):
    return sum(0.5 * (np.linalg.norm(X[i] - X[j]) - l) ** 2
               for (i, j), l in zip(pairs, rest))


def spring_derivatives(X):
    g, H = np.zeros_like(X), np.zeros((X.size, X.size))
    for (i, j), l in zip(pairs, rest):
        r = np.linalg.norm(X[i] - X[j])
        u = (X[i] - X[j]) / r
        g[i] += (r - l) * u
        g[j] -= (r - l) * u
        k = np.outer(u, u) + (1 - l / r) * (np.eye(3) - np.outer(u, u))
        a, b = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        H[a, a] += k
        H[b, b] += k
        H[a, b] -= k
        H[b, a] -= k
    return g, H


bodies = [[6], [0, 1, 2], [3, 4, 5]]
m = np.ones(7)
g, H = spring_derivatives(X)
B, projected, C, Mq = block_hessian(X, g, H, m, bodies)
direct = numeric_hessian(lambda q: spring_energy(move(X, q, bodies)), 15)
direct_euler = numeric_hessian(
    lambda q: spring_energy(move(X, q, bodies, True)), 15)
assert np.abs(direct - projected - C).max() < 1e-4
coordinate_gap_start = np.abs(direct - direct_euler).max()
assert coordinate_gap_start > 1e-2      # torque present: coordinates matter

for _ in range(60):                     # constrained Newton optimization
    g, H = spring_derivatives(X)
    B, projected, C, Mq = block_hessian(X, g, H, m, bodies)
    gq = B.T @ g.ravel()
    if np.abs(gq).max() < 1e-11:
        break
    Z = np.linalg.lstsq(B, rigid_columns(X, X.mean(axis=0)), rcond=None)[0]
    step = np.linalg.solve(projected + C + Z @ Z.T, -gq)
    X = move(X, step * min(1.0, 0.3 / np.abs(step).max()), bodies)
assert np.abs(gq).max() < 1e-10 and np.abs(g).max() > 1e-2
direct = numeric_hessian(lambda q: spring_energy(move(X, q, bodies)), 15)
direct_euler = numeric_hessian(
    lambda q: spring_energy(move(X, q, bodies, True)), 15)
coordinate_gap_end = np.abs(direct - direct_euler).max()
assert coordinate_gap_end < 1e-4
assert np.abs(direct_euler - projected - C).max() < 1e-4
spring_corrected = np.sort(np.abs(eigh(projected + C, Mq, eigvals_only=True)))
spring_naive = np.sort(np.abs(eigh(projected, Mq, eigvals_only=True)))
assert spring_corrected[5] < 1e-9 and spring_corrected[6] > 1e-4
assert spring_naive[5] > 1e-4

# ---------- methanol, RHF/STO-3G ----------
symbols = ["C", "H", "H", "H", "O", "H"]
methyl, free = [0, 1, 2, 3], [4, 5]
bodies = [[4], [5], methyl]
fB, fA = np.arange(12), np.arange(12, 18)


def scf_run(X, level):
    """level 0: energy; 1: also gradient; 2: also Hessian."""
    mol = gto.M(atom=[(s, tuple(x)) for s, x in zip(symbols, X)],
                unit="Bohr", basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-8
    energy = mf.kernel()
    assert mf.converged
    g = grad.rhf.Gradients(mf).kernel() if level > 0 else None
    H = None
    if level > 1:
        H = hessian.rhf.Hessian(mf).kernel()
        H = H.transpose(0, 2, 1, 3).reshape(X.size, X.size)
        H = (H + H.T) / 2
    return energy, g, H, mol


def relax(X, h, active):
    """BFGS on the active coordinates, starting from the Hessian h."""
    X, h = X.copy(), h.copy()
    g = scf_run(X, 1)[1].ravel()[active]
    for _ in range(50):
        if np.abs(g).max() < 5e-7:
            break
        s = -np.linalg.solve(h, g)
        s *= min(1.0, 0.3 / np.linalg.norm(s))
        flat = X.ravel().copy()
        flat[active] += s
        X = flat.reshape(-1, 3)
        g_new = scf_run(X, 1)[1].ravel()[active]
        y = g_new - g
        if y @ s > 0:
            hs = h @ s
            h += np.outer(y, y) / (y @ s) - np.outer(hs, hs) / (s @ hs)
        g = g_new
    assert np.abs(g).max() < 5e-7
    return X


phi = np.radians([60.0, 180.0, 300.0])
start = [[0, 0, 0]]
start += [[2.07 * np.sqrt(8) / 3 * np.cos(p), 2.07 * np.sqrt(8) / 3 * np.sin(p),
           -2.07 / 3] for p in phi]
start += [[0, 0, 2.71], [1.814, 0, 3.163]]
start = np.array(start, float)
H0 = scf_run(start, 2)[2]
Q = np.linalg.qr(rigid_columns(start, start.mean(axis=0)))[0]
X_opt = relax(start, H0 + Q @ Q.T, np.arange(18))
E_opt, g_opt, H_opt, mol = scf_run(X_opt, 2)
m = mol.atom_mass_list(isotope_avg=True) * atomic_mass / electron_mass
m3 = np.repeat(m, 3)


def full_eigenvalues(H, factor=1.0):
    masses = m3.copy()
    masses[fB] *= factor
    return np.linalg.eigvalsh(H / np.sqrt(np.outer(masses, masses)))


# infinite-mass limit and interlacing at the full minimum
K = H_opt / np.sqrt(np.outer(m3, m3))
K_AA, K_BA, K_BB = K[np.ix_(fA, fA)], K[np.ix_(fB, fA)], K[np.ix_(fB, fB)]
mu, U = np.linalg.eigh(K_AA)
lam = full_eigenvalues(H_opt)
assert mu[0] > 0 and np.abs(wavenumber(lam[:6])).max() < 10 and lam[6] > 1e-7
slack = 1e-9        # residual gradient and response-equation errors
assert np.all(lam[:6] <= mu + slack) and np.all(mu <= lam[12:] + slack)
big = 1e6
lam_big = full_eigenvalues(H_opt, big)
predicted_shift = np.sum((K_BA @ U) ** 2, axis=0) / (mu * big)
assert np.allclose(lam_big[12:] - mu, predicted_shift, rtol=1e-2, atol=1e-17)
schur = np.linalg.eigvalsh(K_BB - K_BA @ np.linalg.solve(K_AA, K_BA.T))
assert np.abs(big * lam_big[:12] - schur).max() < 1e-3 * schur.max()

B, projected, C, Mq = block_hessian(X_opt, g_opt, H_opt, m, bodies)
nu_opt = eigh(projected + C, Mq, eigvals_only=True)
assert np.all(lam[6:12] <= nu_opt[6:] + slack)

# partially optimized structure: stretched methyl block, relaxed O and H
stretch = 0.05
X = X_opt.copy()
for i in (1, 2, 3):
    bond = X[i] - X[0]
    X[i] += stretch * bond / np.linalg.norm(bond)
X = relax(X, H_opt[np.ix_(fA, fA)], fA)
E_part, g, H, _ = scf_run(X, 2)
centre = X[methyl].mean(axis=0)
net_force = np.abs(g[methyl].sum(axis=0)).max()
net_torque = np.abs(np.cross(X[methyl] - centre, g[methyl]).sum(axis=0)).max()
assert net_force < 1e-5 and net_torque < 1e-5 and np.abs(g[methyl]).max() > 5e-3
for axis in np.eye(3):                  # rotating the molecule rotates g
    assert np.abs(H @ np.cross(axis, X).ravel()
                  - np.cross(axis, g).ravel()).max() < 2e-5

B, projected, C, Mq = block_hessian(X, g, H, m, bodies)
Hq = projected + C
nu = eigh(Hq, Mq, eigvals_only=True)
naive = eigh(projected, Mq, eigvals_only=True)
full_part = full_eigenvalues(H)
H_AA = H[np.ix_(fA, fA)]
mu_part = eigh(H_AA, np.diag(m3[fA]), eigvals_only=True)


def zero_count(eigenvalues):
    return int(np.sum(np.abs(wavenumber(eigenvalues)) < 10))


assert zero_count(nu) == 6
assert zero_count(naive) == 3 and zero_count(full_part) == 3
assert mu_part[0] > 0
assert np.all(nu[:6] <= mu_part + slack) and np.all(mu_part <= nu[6:] + slack)

# another reference point of the block leaves the spectrum unchanged
_, p2, C2, M2 = block_hessian(X, g, H, m, bodies, np.array([0.7, -0.4, 1.1]))
nu_shifted = eigh(p2 + C2, M2, eigvals_only=True)
assert np.abs(wavenumber(nu_shifted[6:]) - wavenumber(nu[6:])).max() < 0.1

# one-block vibrations from the free-atom Hessian, the masses and the geometry
D = rigid_columns(X[free], centre)
G_inverse_mass = np.diag(1 / m3[fA]) + D @ np.linalg.solve(Mq[6:, 6:], D.T)
L = np.linalg.cholesky(H_AA)
from_free = np.linalg.eigvalsh(L.T @ G_inverse_mass @ L)
assert np.abs(wavenumber(from_free) - wavenumber(nu[6:])).max() < 1.0
heavy = Mq.copy()
heavy[6:, 6:] *= 1e7
assert np.allclose(eigh(Hq, heavy, eigvals_only=True)[6:], mu_part, rtol=1e-3)

# curvature of the true energy along finite rotations of the block
h = 0.02
direct = []
for a in range(3):
    q = np.zeros(12)
    q[9 + a] = h
    direct.append((scf_run(move(X, q, bodies), 0)[0] - 2 * E_part
                   + scf_run(move(X, -q, bodies), 0)[0]) / h ** 2)
direct = np.array(direct)
assert np.abs(direct - np.diag(Hq)[9:]).max() < 1e-3
assert np.abs(direct - np.diag(projected)[9:]).min() > 1e-2


def show(label, values, digits=1):
    print(label + ":", " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values)))


def distance(X, i, j):
    return np.linalg.norm(X[i] - X[j])


print("Methanol RHF/STO-3G; frequencies in cm^-1, negative = imaginary")
show("masses C, H, O (m_e)", m[[0, 1, 4]], 2)
show("full minimum: energy (hartree)", E_opt, 6)
show("full minimum: C-O, O-H, mean C-H (bohr)",
     [distance(X_opt, 0, 4), distance(X_opt, 4, 5),
      np.mean([distance(X_opt, 0, i) for i in (1, 2, 3)])], 4)
show("full minimum: largest of six |rigid-body| values",
     np.abs(wavenumber(lam[:6])).max(), 2)
show("full minimum: 12 full vibrations", wavenumber(lam[6:]))
show("full minimum: 6 partial Hessian", wavenumber(mu))
show("full minimum: 6 mobile block", wavenumber(nu_opt[6:]))
for factor in (1, 10, 100, 10000):
    show(f"methyl masses x {factor}: top six",
         wavenumber(full_eigenvalues(H_opt, factor)[12:]))
show("methyl masses x 10000: largest of other twelve",
     wavenumber(full_eigenvalues(H_opt, 1e4)[11]), 2)
show("C-H stretch imposed (bohr)", stretch, 2)
show("partial optimum: energy above minimum (millihartree)",
     1000 * (E_part - E_opt), 3)
show("partial optimum: C-O, O-H (bohr)",
     [distance(X, 0, 4), distance(X, 4, 5)], 4)
show("largest block gradient component (hartree/bohr)",
     np.abs(g[methyl]).max(), 5)
print(f"largest free-atom gradient component (hartree/bohr): "
      f"{np.abs(g[free]).max():.1e}")
print(f"largest net block force component (hartree/bohr): {net_force:.1e}")
print(f"largest net block torque component (hartree): {net_torque:.1e}")
show("block rotation curvature x,y,z, direct (hartree)", direct, 4)
show("same from B^T H B + C (hartree)", np.diag(Hq)[9:], 4)
show("same from B^T H B only (hartree)", np.diag(projected)[9:], 4)
show("diagonal of C, x,y,z (hartree)", np.diag(C)[9:], 4)
print("near-zero modes (below 10 cm^-1), full / B^T H B / with C:",
      zero_count(full_part), zero_count(naive), zero_count(nu))
show("partial optimum: full Hessian, 15 nonzero", wavenumber(full_part[3:]))
show("partial optimum: B^T H B only, 9 nonzero", wavenumber(naive[3:]))
show("partial optimum: 6 mobile block", wavenumber(nu[6:]))
show("partial optimum: 6 from free-atom Hessian", wavenumber(from_free))
show("partial optimum: 6 partial Hessian", wavenumber(mu_part))
show("largest of six |mobile block rigid-body| values",
     np.abs(wavenumber(nu[:6])).max(), 2)
print("Spring model, two blocks and one free atom (model units)")
print(f"coordinate dependence before / after optimization: "
      f"{coordinate_gap_start:.3f} / {coordinate_gap_end:.1e}")
print(f"sixth smallest |eigenvalue| with C / without C: "
      f"{spring_corrected[5]:.1e} / {spring_naive[5]:.4f}")
show("seventh smallest |eigenvalue| with C", spring_corrected[6], 4)
print("tests ok")
```

Running it gives:

```
Methanol RHF/STO-3G; frequencies in cm^-1, negative = imaginary
masses C, H, O (m_e): 21894.71 1837.47 29164.39
full minimum: energy (hartree): -113.549193
full minimum: C-O, O-H, mean C-H (bohr): 2.7080 1.8729 2.0671
full minimum: largest of six |rigid-body| values: 0.17
full minimum: 12 full vibrations: 398.5 1208.5 1307.9 1316.3 1722.9 1769.0 1814.4 1830.4 3516.1 3679.2 3714.7 4227.7
full minimum: 6 partial Hessian: 270.1 270.3 362.6 900.8 1606.6 4227.0
full minimum: 6 mobile block: 398.8 1214.3 1315.2 1320.5 1727.1 4227.5
methyl masses x 1: top six: 1814.4 1830.4 3516.1 3679.2 3714.7 4227.7
methyl masses x 10: top six: 950.9 1111.7 1163.6 1174.3 1614.2 4227.0
methyl masses x 100: top six: 361.5 371.4 372.9 905.9 1607.3 4227.0
methyl masses x 10000: top six: 270.4 270.6 362.6 900.9 1606.6 4227.0
methyl masses x 10000: largest of other twelve: 37.14
C-H stretch imposed (bohr): 0.05
partial optimum: energy above minimum (millihartree): 1.648
partial optimum: C-O, O-H (bohr): 2.7042 1.8728
largest block gradient component (hartree/bohr): 0.02189
largest free-atom gradient component (hartree/bohr): 5.6e-08
largest net block force component (hartree/bohr): 5.9e-08
largest net block torque component (hartree): 2.6e-08
block rotation curvature x,y,z, direct (hartree): 0.5399 0.5913 0.0147
same from B^T H B + C (hartree): 0.5399 0.5913 0.0147
same from B^T H B only (hartree): 0.6162 0.6682 0.1349
diagonal of C, x,y,z (hartree): -0.0763 -0.0769 -0.1201
near-zero modes (below 10 cm^-1), full / B^T H B / with C: 3 3 6
partial optimum: full Hessian, 15 nonzero: 150.6 153.2 326.2 568.0 1263.2 1322.8 1377.8 1730.3 1815.9 1838.0 1852.6 3300.2 3452.5 3487.4 4227.7
partial optimum: B^T H B only, 9 nonzero: 150.7 153.3 326.4 568.1 1266.9 1327.9 1382.8 1733.2 4227.5
partial optimum: 6 mobile block: 400.4 1194.4 1288.7 1318.4 1717.9 4227.5
partial optimum: 6 from free-atom Hessian: 400.4 1194.4 1288.7 1318.4 1717.9 4227.5
partial optimum: 6 partial Hessian: 270.4 270.9 365.6 900.2 1603.3 4227.1
largest of six |mobile block rigid-body| values: 0.29
Spring model, two blocks and one free atom (model units)
coordinate dependence before / after optimization: 0.299 / 1.5e-07
sixth smallest |eigenvalue| with C / without C: 1.2e-15 / 0.0330
seventh smallest |eigenvalue| with C: 0.8977
tests ok
```
